# How Lead Inductance Inflates a 1 MHz MOS Capacitance Reading: test program

```python
# Result under test: a capacitor C measured through a series inductance L at
# angular frequency w reads C_m = C/(1 - x), with x = w^2 L C.
# For 1 nF, 1 uH and 1 MHz the reading is about 4 percent too large.
# R: series resistance; G: conductance parallel to C; Y: admittance at the meter.
# Parallel-mode reading: Im(Y)/w.  Series-mode reading: -1/(w Im(1/Y)).
# Reference values come from the circuit's differential equations in time.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

pi = np.pi


def check(value, expected, tolerance):
    assert abs(value - expected) <= tolerance * abs(expected), (value, expected)


def simulate(C, L, f, R=0.0, G=0.0, samples=64):
    """Periodic response to a drive of 1 V * cos(phase).

    State: capacitor voltage, current, cos(phase), sin(phase).
    Returns the complex amplitudes of the current and capacitor voltage.
    """
    w = 2 * pi * f
    rates = np.array([
        [-G / (w * C), 1 / (w * C), 0, 0],
        [-1 / (w * L), -R / (w * L), 1 / (w * L), 0],
        [0, 0, 0, -1],
        [0, 0, 1, 0]], dtype=float)
    step = expm(rates * 2 * pi / samples)
    period = np.linalg.matrix_power(step, samples)
    start = np.linalg.solve(np.eye(2) - period[:2, :2], period[:2, 2])
    state = np.array([start[0], start[1], 1.0, 0.0])
    current = voltage = 0j
    for n in range(samples):
        weight = 2 / samples * np.exp(-2j * pi * n / samples)
        voltage += weight * state[0]
        current += weight * state[1]
        state = step @ state
    return current, voltage


def parallel_reading(C, L, f, R=0.0, G=0.0):
    return simulate(C, L, f, R, G)[0].imag / (2 * pi * f)


# Inputs of the main problem
C, L, f = 1e-9, 1e-6, 1e6
w = 2 * pi * f
x = w**2 * L * C

# Loss-free reading, its cause, and its correction
current, v_cap = simulate(C, L, f)
C_sim = current.imag / w
C_m = C / (1 - x)
error = C_m / C - 1
check(C_sim, C_m, 1e-7)
check(v_cap.real, 1 / (1 - x), 1e-7)
v_ind = 1 - v_cap
assert v_ind.real < 0 < v_cap.real
assert abs(v_ind.imag) < 1e-7
assert round(100 * (C_sim / C - 1)) == 4
C_corrected = C_sim / (1 + w**2 * L * C_sim)
check(C_corrected, C, 1e-7)

# Other frequencies and a smaller (depletion) capacitance
f_low, f_high, C_dep = 1e5, 1e7, 0.2e-9
err_low = parallel_reading(C, L, f_low) / C - 1
x_low = (2 * pi * f_low)**2 * L * C
check(err_low, x_low / (1 - x_low), 1e-4)
C_high = parallel_reading(C, L, f_high)
check(C_high, C / (1 - (2 * pi * f_high)**2 * L * C), 1e-7)
assert C_high < 0
err_dep = parallel_reading(C_dep, L, f) / C_dep - 1
x_dep = w**2 * L * C_dep
check(err_dep, x_dep / (1 - x_dep), 1e-5)

# Resonance: the sign change of the simulated reading
f_res = 1 / (2 * pi * np.sqrt(L * C))
f_zero = brentq(lambda g: parallel_reading(C, L, g, R=10.0), 4e6, 6e6)
check(f_zero, f_res, 1e-6)


# Series resistance
def parallel_formula(R):
    return C * (1 - x) / ((1 - x)**2 + (w * R * C)**2)


R_cancel = np.sqrt(x * (1 - x)) / (w * C)
for R in (1.0, 10.0, R_cancel):
    Y = simulate(C, L, f, R=R)[0]
    check(Y.imag / w, parallel_formula(R), 1e-7)
    check(-1 / (w * (1 / Y).imag), C_m, 1e-7)
check(parallel_reading(C, L, f, R=R_cancel), C, 1e-7)

# Device conductance
G = 1e-4
G_sim = simulate(C, L, f, G=G)[0].real
check(G_sim, G / ((1 - x)**2 + (w * L * G)**2), 1e-7)
G_error = G_sim / G - 1
assert 1.9 < G_error / error < 2.2

# MOS structure: equivalent thickness and gate size
eps_ox = 3.9 * const.epsilon_0
eps_si = 11.7 * const.epsilon_0
t_eq = 10e-9
area = C * t_eq / eps_ox
diameter = 2 * np.sqrt(area / pi)
t_apparent = eps_ox * area / C_sim
check(t_apparent, t_eq * (1 - x), 1e-7)

# Substrate resistance: upper bound from a straight column under the gate
resistivity, wafer = 1e-2, 500e-6
R_sub = resistivity * wafer / area
C_sub = parallel_reading(C, L, f, R=R_sub)
check(C_sub, parallel_formula(R_sub), 1e-7)

# Leads as an air-insulated two-wire line
L_per_m = 1e-6
length = L / L_per_m
C_line = length / (L_per_m * const.c**2)
Z0 = np.sqrt(L / C_line)
tangent = np.tan(w * length / const.c)


def ladder_reading(C_load, sections=400):
    Z = 1 / (1j * w * C_load)
    half = 1j * w * L / (2 * sections)
    shunt = 1j * w * C_line / sections
    for _ in range(sections):
        Z = half + 1 / (shunt + 1 / (Z + half))
    return (1 / Z).imag / w


C_long = (tangent / Z0 + w * C) / (1 - Z0 * w * C * tangent) / w
C_open = tangent / (w * Z0)
check(ladder_reading(C), C_long, 1e-6)
check(ladder_reading(1e-20), C_open, 1e-5)
C_open_corrected = C_long - C_open
assert C_long > C_m
assert abs(C_open_corrected / C_m - 1) < 2e-3

# Accumulation layer: classical Poisson equation, u = q*(band bending)/kT
T, field, doping = 300.0, 2e8, 1.5e22
kT = const.k * T
Q = eps_ox * field


def sheet_charge(u):
    integral = quad(lambda s: np.expm1(s), 0, u)[0]
    return np.sqrt(2 * eps_si * kT * doping * integral)


u_s = brentq(lambda u: sheet_charge(u) - Q, 0.1, 20)
du = 1e-3
slope = (sheet_charge(u_s + du) - sheet_charge(u_s - du)) / (2 * du)
C_acc_numeric = slope * const.e / kT
C_acc = Q * const.e / (2 * kT)
check(C_acc_numeric, C_acc, 0.01)  # simple form drops terms of order u/exp(u)
t_acc = eps_ox / C_acc
t_phys = t_eq - t_acc
p_surface = doping * np.exp(u_s)
N_valence = 3e25
assert p_surface > N_valence

# Tunnelling through the tilted oxide barrier (WKB), and breakdown margin
barrier, mass, k_fermi = 3.1 * const.e, 0.42 * const.m_e, 1.75e10
force = const.e * field
drop = force * t_phys
assert drop < barrier
exponent = 2 * quad(lambda s: np.sqrt(2 * mass * (barrier - force * s))
                    / const.hbar, 0, t_phys)[0]
closed = (4 * np.sqrt(2 * mass) / (3 * const.hbar * force)
          * (barrier**1.5 - (barrier - drop)**1.5))
check(closed, exponent, 1e-7)
channels = k_fermi**2 * area / (4 * pi)
G_tunnel = 2 * const.e**2 / const.h * channels * np.exp(-exponent)
assert G_tunnel < 1e-6 * w * C
breakdown = 1e9

print("MAIN PROBLEM")
print(f"True capacitance C: {C*1e9:.3f} nF")
print(f"Lead inductance L: {L*1e6:.3f} uH")
print(f"Frequency f: {f/1e6:.3f} MHz")
print(f"Angular frequency: {w:.5e} rad/s")
print(f"Capacitor reactance 1/(wC): {1/(w*C):.3f} ohm")
print(f"Inductor reactance wL: {w*L:.4f} ohm")
print(f"x = w^2 L C: {x:.5f}")
print(f"Apparent capacitance, formula: {C_m*1e9:.5f} nF")
print(f"Apparent capacitance, simulated: {C_sim*1e9:.5f} nF")
print(f"Relative error: {100*error:.3f} %")
print(f"First-order error x: {100*x:.3f} %")
print(f"Capacitor voltage for 1 V drive: {v_cap.real:.5f} V")
print(f"Inductor voltage for 1 V drive: {v_ind.real:.5f} V")
print(f"Corrected capacitance: {C_corrected*1e9:.5f} nF")
print("FREQUENCY AND BIAS")
print(f"Error at {f_low/1e3:.0f} kHz: {100*err_low:.4f} %")
print(f"Resonance frequency: {f_res/1e6:.4f} MHz")
print(f"Reading at {f_high/1e6:.0f} MHz: {C_high*1e9:.4f} nF")
print(f"Error at 1 MHz for {C_dep*1e9:.1f} nF: {100*err_dep:.3f} %")
print("LOSSES")
print(f"R that hides the error in parallel mode: {R_cancel:.2f} ohm")
print(f"Parallel reading with R = 10 ohm: {parallel_formula(10)*1e9:.4f} nF")
print(f"Device conductance G, chosen: {G*1e3:.3f} mS")
print(f"Apparent conductance: {G_sim*1e3:.5f} mS")
print(f"Conductance error: {100*G_error:.2f} %")
print("MOS EXAMPLE")
print(f"Equivalent oxide thickness: {t_eq*1e9:.2f} nm")
print(f"Gate area: {area*1e6:.4f} mm2")
print(f"Gate diameter: {diameter*1e3:.3f} mm")
print(f"Apparent equivalent thickness: {t_apparent*1e9:.3f} nm")
print("NEGLECTED EFFECTS")
print(f"Substrate resistivity, rough: {resistivity*100:.1f} ohm cm")
print(f"Wafer thickness, rough: {wafer*1e6:.0f} um")
print(f"Substrate resistance, upper bound: {R_sub:.2f} ohm")
print(f"Parallel reading with that bound: {C_sub*1e9:.4f} nF")
print(f"Lead length at 1 uH/m: {length:.2f} m")
print(f"Wavelength in air: {const.c/f:.1f} m")
print(f"Capacitance of the leads: {C_line*1e12:.2f} pF")
print(f"Reading with unshielded leads: {C_long*1e9:.4f} nF")
print(f"Same, open reading subtracted: {C_open_corrected*1e9:.4f} nF")
print(f"Temperature: {T:.0f} K")
print(f"Oxide field, chosen: {field/1e8:.1f} MV/cm")
print(f"Breakdown field, rough: {breakdown/1e8:.0f} MV/cm")
print(f"Acceptor doping, rough: {doping/1e6:.1e} cm-3")
print(f"Accumulation layer as oxide thickness, classical: {t_acc*1e9:.3f} nm")
print(f"Physical oxide thickness, classical: {t_phys*1e9:.2f} nm")
print(f"Surface hole density, classical: {p_surface/1e6:.2e} cm-3")
print(f"Effective valence-band density of states, rough: {N_valence/1e6:.0e} cm-3")
print(f"Barrier, rough: {barrier/const.e:.1f} eV")
print(f"Tunnelling mass, rough: {mass/const.m_e:.2f} electron masses")
print(f"Gate Fermi wave number, rough: {k_fermi/1e9:.1f} nm-1")
print(f"Voltage across oxide: {drop/const.e:.3f} V")
print(f"WKB exponent: {exponent:.1f} (no unit)")
print(f"Tunnel conductance / (wC), estimate: {G_tunnel/(w*C):.0e}")
print("finished without a failed check")
```

Output:

```
MAIN PROBLEM
True capacitance C: 1.000 nF
Lead inductance L: 1.000 uH
Frequency f: 1.000 MHz
Angular frequency: 6.28319e+06 rad/s
Capacitor reactance 1/(wC): 159.155 ohm
Inductor reactance wL: 6.2832 ohm
x = w^2 L C: 0.03948
Apparent capacitance, formula: 1.04110 nF
Apparent capacitance, simulated: 1.04110 nF
Relative error: 4.110 %
First-order error x: 3.948 %
Capacitor voltage for 1 V drive: 1.04110 V
Inductor voltage for 1 V drive: -0.04110 V
Corrected capacitance: 1.00000 nF
FREQUENCY AND BIAS
Error at 100 kHz: 0.0395 %
Resonance frequency: 5.0329 MHz
Reading at 10 MHz: -0.3392 nF
Error at 1 MHz for 0.2 nF: 0.796 %
LOSSES
R that hides the error in parallel mode: 30.99 ohm
Parallel reading with R = 10 ohm: 1.0367 nF
Device conductance G, chosen: 0.100 mS
Apparent conductance: 0.10839 mS
Conductance error: 8.39 %
MOS EXAMPLE
Equivalent oxide thickness: 10.00 nm
Gate area: 0.2896 mm2
Gate diameter: 0.607 mm
Apparent equivalent thickness: 9.605 nm
NEGLECTED EFFECTS
Substrate resistivity, rough: 1.0 ohm cm
Wafer thickness, rough: 500 um
Substrate resistance, upper bound: 17.27 ohm
Parallel reading with that bound: 1.0280 nF
Lead length at 1 uH/m: 1.00 m
Wavelength in air: 299.8 m
Capacitance of the leads: 11.13 pF
Reading with unshielded leads: 1.0527 nF
Same, open reading subtracted: 1.0416 nF
Temperature: 300 K
Oxide field, chosen: 2.0 MV/cm
Breakdown field, rough: 10 MV/cm
Acceptor doping, rough: 1.5e+16 cm-3
Accumulation layer as oxide thickness, classical: 0.259 nm
Physical oxide thickness, classical: 9.74 nm
Surface hole density, classical: 5.57e+19 cm-3
Effective valence-band density of states, rough: 3e+19 cm-3
Barrier, rough: 3.1 eV
Tunnelling mass, rough: 0.42 electron masses
Gate Fermi wave number, rough: 17.5 nm-1
Voltage across oxide: 1.948 V
WKB exponent: 93.5 (no unit)
Tunnel conductance / (wC), estimate: 2e-30
finished without a failed check
```
